**Transmission of a rectangular barrier compared with the WKB exponential**

For a thick barrier between identical leads, the transmission is \(T\approx P e^{-2\kappa d}\), with \(P=16a^2b^2/(a^2+b^2)^2\le4\). Here \(k\) is the lead wavevector, \(\kappa\) the barrier decay constant, \(d\) the width, and \(a=k/m_1\), \(b=\kappa/m_2\) use the lead and barrier masses. The program integrates the Schrödinger equation and asserts agreement with the closed formula, the criterion \(P>1-e^{-2\kappa d}\) for exceeding the exponential, and the bound \(T\le1/\cosh^2(\kappa d)\) on a set of thin and thick barriers. It also asserts the two face factors, the matched energy, the energy window, the fall of the ratio as edges are rounded, and the prefactor of a tilted barrier. An explicit sum over image charges tests the image potential at one position. The output shows a ratio \(T/e^{-2\kappa d}\) of 3.84 for the metal example and 0.230 at 0.1 eV for silicon leads whose mass along the current is 0.9 electron masses. It also sizes the effects of bias, image force, parallel momentum, temperature, oxide mass, two-band dispersion and thickness.

## Verification by program

```python
"""
Claim under test: exp(-2 kappa d) is not an upper bound on the transmission T
of a rectangular barrier between identical leads. For a thick barrier
    T -> P exp(-2 kappa d),  P = 16 a^2 b^2 / (a^2 + b^2)^2 <= 4,
with a = k/m_lead, b = kappa/m_barrier, and P = 4 at a = b.
k: lead wavevector; kappa: barrier decay constant; d: barrier width.
Energies are measured from the lead band bottom. Internal units are atomic.
The reference transmission comes from integrating the Schrodinger equation,
with psi and psi'/m continuous, without using the closed formula.
"""
import numpy as np
from scipy.constants import physical_constants, k as boltzmann, e as charge
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import digamma

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e9  # nm


def integrate_wave(potential, energy, width, m_bar, m_lead, right_bottom=0.0):
    """Return transmission and entrance density per unit incident density."""
    k_left = np.sqrt(2 * m_lead * energy)
    k_right = np.sqrt(2 * m_lead * (energy - right_bottom))

    def slope(x, y):
        return [m_bar * y[1], 2 * (potential(x) - energy) * y[0]]

    start = np.array([1.0 + 0j, 1j * k_right / m_lead])
    sol = solve_ivp(slope, (width, 0.0), start, method="DOP853",
                    rtol=1e-10, atol=1e-12, max_step=width / 100)
    assert sol.success
    psi, scaled_slope = sol.y[:, -1]
    incident = (psi + scaled_slope * m_lead / (1j * k_left)) / 2
    return k_right / k_left / abs(incident)**2, abs(psi / incident)**2


def rectangle(height, energy, width, m_bar, m_lead):
    return integrate_wave(lambda x: height, energy, width, m_bar, m_lead)


def velocities(height, energy, m_bar, m_lead):
    return np.sqrt(2 * energy / m_lead), np.sqrt(2 * (height - energy) / m_bar)


def closed_form(a, b, x):
    return 4 * a**2 * b**2 / (4 * a**2 * b**2 + (a**2 + b**2)**2 * np.sinh(x)**2)


def thick_prefactor(a, b):
    return 16 * a**2 * b**2 / (a**2 + b**2)**2


def action(potential, energy, width, m_bar):
    x = np.linspace(0, width, 40001)
    return trapezoid(np.sqrt(2 * m_bar * np.maximum(potential(x) - energy, 0)), x)


# Inputs: rough typical values for thin SiO2 between aluminium-like leads
E_F, PHI, M_LEAD, M_OX, D_NM = 12.0, 3.2, 1.0, 0.4, 2.5
energy, height, width = E_F / HARTREE, (E_F + PHI) / HARTREE, D_NM / BOHR
a, b = velocities(height, energy, M_OX, M_LEAD)
kappa = M_OX * b
bare = np.exp(-2 * kappa * width)
P = thick_prefactor(a, b)

# Closed formula, exact criterion and true bound, thin to thick barriers
outcomes = set()
for m_bar, m_lead in ((0.4, 1.0), (0.7, 0.3)):
    for fraction in (0.02, 0.2, 0.5, 0.8, 0.99):
        for d_nm in (0.05, 0.3, 1.0, 2.0):
            e_test, d_test = fraction * height, d_nm / BOHR
            va, vb = velocities(height, e_test, m_bar, m_lead)
            x = m_bar * vb * d_test
            T_num, _ = rectangle(height, e_test, d_test, m_bar, m_lead)
            assert abs(T_num / closed_form(va, vb, x) - 1) < 1e-6
            assert T_num <= (1 + 1e-6) / np.cosh(x)**2
            margin = thick_prefactor(va, vb) - (1 - np.exp(-2 * x))
            if abs(margin) > 1e-5:
                exceeds = bool(T_num > np.exp(-2 * x))
                assert exceeds == bool(margin > 0)
                outcomes.add(exceeds)
assert outcomes == {True, False}

# Example and the two face factors
T_rect, entrance = rectangle(height, energy, width, M_OX, M_LEAD)
exit_factor = T_rect / entrance / bare
assert abs(T_rect / bare / P - 1) < 1e-6
assert abs(entrance / (4 * a**2 / (a**2 + b**2)) - 1) < 1e-6
assert abs(exit_factor / (4 * b**2 / (a**2 + b**2)) - 1) < 1e-6


def numerical_ratio(e_test, d_test=width):
    kap = np.sqrt(2 * M_OX * (height - e_test))
    return rectangle(height, e_test, d_test, M_OX, M_LEAD)[0] * np.exp(2 * kap * d_test)


# Best energy and window, found from the integrated wave
best = minimize_scalar(lambda en: -numerical_ratio(en), method="bounded",
                       bounds=(5 / HARTREE, 14 / HARTREE), options={"xatol": 1e-5})
matched = height * M_LEAD / (M_LEAD + M_OX)
assert abs(best.x - matched) * HARTREE < 0.01
assert abs(-best.fun - 4) < 1e-5
edges = [brentq(lambda en: numerical_ratio(en) - 1, lo / HARTREE, hi / HARTREE,
                xtol=1e-7) for lo, hi in ((1, 5), (14, 15))]
for edge, r in zip(edges, (2 + np.sqrt(3), 2 - np.sqrt(3))):
    predicted = height / (1 + r**2 * M_OX / M_LEAD)
    assert abs(edge - predicted) * HARTREE < 0.01
approach = [(d, numerical_ratio(matched, d / BOHR)) for d in (0.1, 0.3, 1.0)]
assert approach[0][1] < approach[1][1] < approach[2][1] < 4

# Rounded edges: same mass everywhere, energy at half height
round_height, round_width = 3.2 / HARTREE, 4.0 / BOHR
rounded = []
for s_nm in (0.02, 0.1, 0.4):
    s = s_nm / BOHR
    left, right = 12 * s, 12 * s + round_width

    def smooth(x, s=s, left=left, right=right):
        return round_height / (1 + np.exp(-(x - left) / s)) / (1 + np.exp((x - right) / s))

    total = right + 12 * s
    T_s, _ = integrate_wave(smooth, round_height / 2, total, 1.0, 1.0)
    rounded.append((s_nm, T_s * np.exp(2 * action(smooth, round_height / 2, total, 1.0))))
assert 4 > rounded[0][1] > rounded[1][1] > rounded[2][1]
assert abs(rounded[2][1] - 1) < 0.12  # finite edge width leaves a small correction
round_decay = BOHR / np.sqrt(round_height)

# Bias: tilted barrier and lowered right lead
BIAS = 0.5
drop = BIAS / HARTREE


def tilted(x):
    return height - drop * x / width


T_bias, _ = integrate_wave(tilted, energy, width, M_OX, M_LEAD, -drop)
bare_bias = np.exp(-2 * action(tilted, energy, width, M_OX))
a_r = np.sqrt(2 * (energy + drop) / M_LEAD)
b_r = np.sqrt(2 * (height - drop - energy) / M_OX)
P_bias = 16 * a * b * a_r * b_r / ((a**2 + b**2) * (a_r**2 + b_r**2))
assert abs(T_bias / bare_bias / P_bias - 1) < 0.02  # slowly varying decay constant

# Image force between two metal faces, cut off at the lead band bottom
EPS = 2.1


def image_energy(x):
    u = np.clip(x / width, 1e-9, 1 - 1e-9)
    return (digamma(u) + digamma(1 - u) + 2 * np.euler_gamma) / (4 * EPS * width)


n = np.arange(1, 20001)
xi = 0.3 * width
image_sum = -1 / (2 * xi) - np.sum(1 / (2 * n * width - 2 * xi)
                                  + 1 / (2 * n * width + 2 * xi) - 1 / (n * width))
assert abs(image_energy(xi) / (image_sum / (2 * EPS)) - 1) < 1e-6


def image_barrier(x):
    return np.maximum(height + image_energy(x), 0.0)


T_image, _ = integrate_wave(image_barrier, energy, width, M_OX, M_LEAD)
bare_image = np.exp(-2 * action(image_barrier, energy, width, M_OX))


# Sum over conserved parallel momentum, then thermal occupation
def momentum_sum(en, exact=True):
    q2 = np.linspace(0, 2 * M_LEAD * en, 20001)
    k_n = np.sqrt(np.maximum(2 * M_LEAD * en - q2, 0))
    kap = np.sqrt(2 * M_OX * (height - en) + q2)
    values = (closed_form(k_n / M_LEAD, kap / M_OX, kap * width) if exact
              else np.exp(-2 * kap * width))
    return trapezoid(values, q2)


P_angle = momentum_sum(energy) / momentum_sum(energy, False)
TEMP = 300.0
kT_eV = boltzmann * TEMP / charge
kT = kT_eV / HARTREE
z = np.linspace(-20, 20, 201)
weight = 1 / (4 * np.cosh(z / 2)**2)
thermal = trapezoid(weight * np.array([momentum_sum(energy + t * kT) for t in z]), z)
thermal /= momentum_sum(energy)

# Oxide mass, two-band dispersion and thickness
M_ALT, GAP, D_STEP = 0.5, 9.0, 0.1
a_m, b_m = velocities(height, energy, M_ALT, M_LEAD)
mass_factor = closed_form(a_m, b_m, M_ALT * b_m * width) / T_rect
m_two = M_OX * (1 - PHI / GAP)
a_t, b_t = velocities(height, energy, m_two, M_LEAD)
two_band_factor = closed_form(a_t, b_t, m_two * b_t * width) / T_rect
thickness_factor = np.exp(2 * kappa * D_STEP / BOHR)
shift_nm = np.log(P) / (2 * kappa) * BOHR

# Silicon leads: valleys centred at zero parallel momentum
E_SI, V_SI, M_SI = 0.1, 3.1, 0.9
a_s, b_s = velocities(V_SI / HARTREE, E_SI / HARTREE, M_OX, M_SI)
T_si, _ = rectangle(V_SI / HARTREE, E_SI / HARTREE, width, M_OX, M_SI)
bare_si = np.exp(-2 * M_OX * b_s * width)
P_si = thick_prefactor(a_s, b_s)
assert abs(T_si / bare_si / P_si - 1) < 1e-6 and T_si < bare_si
e_grid = np.linspace(0, 25 * kT, 20001)
a_g, b_g = velocities(V_SI / HARTREE, e_grid, M_OX, M_SI)
x_g, boltz = M_OX * b_g * width, np.exp(-e_grid / kT)
P_si_thermal = (trapezoid(closed_form(a_g, b_g, x_g) * boltz, e_grid)
                / trapezoid(np.exp(-2 * x_g) * boltz, e_grid))

print(f"Metal case: energy above band bottom = {E_F:.1f} eV")
print(f"Metal case: barrier above Fermi level = {PHI:.1f} eV")
print(f"Metal case: barrier above band bottom = {height*HARTREE:.1f} eV")
print(f"Lead mass, oxide mass = {M_LEAD:.1f}, {M_OX:.1f} electron masses")
print(f"Oxide width = {D_NM:.1f} nm = {10*D_NM:.0f} angstrom")
print(f"Decay constant kappa = {kappa/BOHR:.3f} 1/nm")
print(f"Exponent 2 kappa d = {2*kappa*width:.3f} (dimensionless)")
print(f"Mass-scaled ratio b/a = {b/a:.4f} (dimensionless)")
print(f"Bare exponential = {bare:.4e} (dimensionless)")
print(f"Integrated transmission = {T_rect:.4e} (dimensionless)")
print(f"Thick-barrier prefactor P = {P:.4f} (dimensionless)")
print(f"Integrated T / bare exponential = {T_rect/bare:.4f} (dimensionless)")
print(f"Entrance density factor = {entrance:.4f} (dimensionless)")
print(f"Exit density factor = {exit_factor:.4f} (dimensionless)")
print(f"Matched energy, formula = {matched*HARTREE:.3f} eV")
print(f"Best energy, integrated wave = {best.x*HARTREE:.3f} eV")
print(f"Largest ratio, integrated wave = {-best.fun:.5f} (dimensionless)")
print(f"Window where T > exponential = {edges[0]*HARTREE:.3f} to {edges[1]*HARTREE:.3f} eV")
for d_nm, ratio in approach:
    print(f"Matched ratio at width {d_nm:.1f} nm = {ratio:.4f} (dimensionless)")
print(f"Rounded test: height {round_height*HARTREE:.1f} eV, "
      f"energy {round_height*HARTREE/2:.1f} eV, width {round_width*BOHR:.1f} nm, mass 1")
print(f"Rounded test: decay length 1/kappa = {round_decay:.3f} nm")
for s_nm, ratio in rounded:
    print(f"Rounded edge scale {s_nm:.2f} nm: T/exp(-2S) = {ratio:.4f} (dimensionless)")
print(f"Thickness error equivalent to P = {shift_nm:.4f} nm = {10*shift_nm:.3f} angstrom")
print(f"Bias = {BIAS:.1f} V; oxide field = {10*BIAS/D_NM:.1f} MV/cm")
BREAKDOWN = 10.0
print(f"Rough breakdown field = {BREAKDOWN:.0f} MV/cm; "
      f"field fraction = {10*BIAS/D_NM/BREAKDOWN:.2f}")
print(f"Biased T / unbiased T = {T_bias/T_rect:.3f} (dimensionless)")
print(f"Biased T / its exponential = {T_bias/bare_bias:.4f} (dimensionless)")
print(f"Biased prefactor, formula = {P_bias:.4f} (dimensionless)")
print(f"Image force: rough permittivity = {EPS:.1f} (relative)")
print(f"Image lowering at mid-oxide = {-image_energy(width/2)*HARTREE:.3f} eV")
print(f"Image-force T / rectangular T = {T_image/T_rect:.3f} (dimensionless)")
print(f"Image-force T / its exponential = {T_image/bare_image:.4f} (dimensionless)")
print(f"Momentum-summed T / exponential = {P_angle:.4f} (dimensionless)")
print(f"Temperature = {TEMP:.0f} K; thermal energy = {kT_eV:.5f} eV")
print(f"Thermal / zero-temperature conductance = {thermal:.4f} (dimensionless)")
print(f"Oxide mass {M_ALT:.1f}: T changes by factor {mass_factor:.4f}")
print(f"Oxide mass {M_ALT:.1f}: prefactor = {thick_prefactor(a_m,b_m):.4f}")
print(f"Two-band oxide, rough gap {GAP:.1f} eV: T factor = {two_band_factor:.1f}")
print(f"Two-band oxide: prefactor = {thick_prefactor(a_t,b_t):.4f}")
print(f"Oxide thinner by {D_STEP:.1f} nm: T factor = {thickness_factor:.3f}")
print(f"Silicon: E = {E_SI:.1f} eV, V0 = {V_SI:.1f} eV, lead mass = {M_SI:.1f}")
print(f"Silicon: b/a = {b_s/a_s:.3f} (dimensionless)")
print(f"Silicon: bare exponential = {bare_si:.4e} (dimensionless)")
print(f"Silicon: integrated transmission = {T_si:.4e} (dimensionless)")
print(f"Silicon: prefactor at one energy = {P_si:.4f} (dimensionless)")
print(f"Silicon: Maxwell-averaged ratio at {TEMP:.0f} K = {P_si_thermal:.4f} (dimensionless)")
print("success")
```

Printed output:

```
Metal case: energy above band bottom = 12.0 eV
Metal case: barrier above Fermi level = 3.2 eV
Metal case: barrier above band bottom = 15.2 eV
Lead mass, oxide mass = 1.0, 0.4 electron masses
Oxide width = 2.5 nm = 25 angstrom
Decay constant kappa = 5.796 1/nm
Exponent 2 kappa d = 28.981 (dimensionless)
Mass-scaled ratio b/a = 0.8165 (dimensionless)
Bare exponential = 2.5924e-13 (dimensionless)
Integrated transmission = 9.9549e-13 (dimensionless)
Thick-barrier prefactor P = 3.8400 (dimensionless)
Integrated T / bare exponential = 3.8400 (dimensionless)
Entrance density factor = 2.4000 (dimensionless)
Exit density factor = 1.6000 (dimensionless)
Matched energy, formula = 10.857 eV
Best energy, integrated wave = 10.857 eV
Largest ratio, integrated wave = 4.00000 (dimensionless)
Window where T > exponential = 2.313 to 14.776 eV
Matched ratio at width 0.1 nm = 2.5231 (dimensionless)
Matched ratio at width 0.3 nm = 3.8644 (dimensionless)
Matched ratio at width 1.0 nm = 4.0000 (dimensionless)
Rounded test: height 3.2 eV, energy 1.6 eV, width 4.0 nm, mass 1
Rounded test: decay length 1/kappa = 0.154 nm
Rounded edge scale 0.02 nm: T/exp(-2S) = 2.6174 (dimensionless)
Rounded edge scale 0.10 nm: T/exp(-2S) = 1.3158 (dimensionless)
Rounded edge scale 0.40 nm: T/exp(-2S) = 1.0669 (dimensionless)
Thickness error equivalent to P = 0.1161 nm = 1.161 angstrom
Bias = 0.5 V; oxide field = 2.0 MV/cm
Rough breakdown field = 10 MV/cm; field fraction = 0.20
Biased T / unbiased T = 3.119 (dimensionless)
Biased T / its exponential = 3.7416 (dimensionless)
Biased prefactor, formula = 3.7403 (dimensionless)
Image force: rough permittivity = 2.1 (relative)
Image lowering at mid-oxide = 0.190 eV
Image-force T / rectangular T = 22.748 (dimensionless)
Image-force T / its exponential = 2.6223 (dimensionless)
Momentum-summed T / exponential = 3.8888 (dimensionless)
Temperature = 300 K; thermal energy = 0.02585 eV
Thermal / zero-temperature conductance = 1.0215 (dimensionless)
Oxide mass 0.5: T changes by factor 0.0309
Oxide mass 0.5: prefactor = 3.6295
Two-band oxide, rough gap 9.0 eV: T factor = 316.2
Two-band oxide: prefactor = 3.9989
Oxide thinner by 0.1 nm: T factor = 3.188
Silicon: E = 0.1 eV, V0 = 3.1 eV, lead mass = 0.9
Silicon: b/a = 8.216 (dimensionless)
Silicon: bare exponential = 6.5069e-13 (dimensionless)
Silicon: integrated transmission = 1.4977e-13 (dimensionless)
Silicon: prefactor at one energy = 0.2302 (dimensionless)
Silicon: Maxwell-averaged ratio at 300 K = 0.0675 (dimensionless)
success
```
